# Tracing the charge-voltage curve of a ferroelectric MOS stack through folds: a program that tests the result

```python
"""
Result under test: the equilibrium charge-voltage curve of a Landau
ferroelectric on a MOS capacitor (p-type silicon) is traced through all its
folds by pseudo-arclength continuation. At a fold, Newton at fixed voltage
loses its quadratic convergence.
Symbols (SI inside the program):
  V    gate voltage minus flat-band voltage     psi  surface potential
  P    polarization    D  displacement towards the silicon (gate charge)
  E = a P + b P^3  Landau field,   D = P + eps_b E
  t    ferroelectric thickness,    Ci  insulator capacitance per area
  Cs   silicon capacitance,        1/CM = 1/Ci + 1/Cs
  V = psi + D/Ci + t E,            D = Ds(psi)
Scaled state: z = (psi / 1 V, p = P/PR, V / 1 V).
"""
import math
from collections import namedtuple
import numpy as np
from scipy.constants import e as q, k as kB, epsilon_0 as e0, hbar, m_e
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros

# ---- rough typical parameters: SrBi2Ta2O9 / HfO2 / SiO2 / p-Si ----
PR, EC, T_FILM = 0.04, 4.0e6, 400e-9
K_BACK, K_HF, K_OX, K_SI = 10.0, 20.0, 3.9, 11.7
T_HF, T_OX = 6e-9, 1e-9
NA, NI300, EGAP = 1e23, 1e16, 1.12
T_CURIE, T_HOT = 600.0, 358.0
GRAD = 1e-10                      # polarization gradient coefficient, m^3/F
EB, ES = K_BACK * e0, K_SI * e0
P_END = 0.9
Device = namedtuple("Device", "a b t Ci phit D0 r")


def make_device(t=T_FILM, T=300.0):
    a300 = -1.5 * math.sqrt(3) * EC / PR
    a = a300 * (T_CURIE - T) / (T_CURIE - 300.0)
    ni = NI300 * (T / 300) ** 1.5 * math.exp(
        -EGAP * q / (2 * kB) * (1 / T - 1 / 300.0))
    Ci = 1 / (T_HF / (K_HF * e0) + T_OX / (K_OX * e0))
    return Device(a, -a300 / PR**2, t, Ci, kB * T / q,
                  math.sqrt(2 * ES * kB * T * NA), (ni / NA) ** 2)


def e1(u):                        # (1 - exp(-u))/u
    if abs(u) < 0.02:
        return 1 - u/2 + u*u/6 - u**3/24 + u**4/120
    return -math.expm1(-u) / u


def e2(u):                        # (exp(-u) + u - 1)/u^2
    if abs(u) < 0.02:
        return 0.5 - u/6 + u*u/24 - u**3/120 + u**4/720
    return (math.expm1(-u) + u) / (u * u)


def silicon(psi, d):
    """Displacement at the silicon surface and capacitance Cs."""
    u = float(psi) / d.phit
    root = math.sqrt(e2(u) + d.r * e2(-u))
    slope = (e1(u) + d.r * e1(-u)) / (2 * root)
    return d.D0 * u * root, d.D0 * slope / d.phit


def landau(P, d):
    return d.a * P + d.b * P * P * P, d.a + 3 * d.b * P * P


def system(z, d):
    """Residual (2) and Jacobian (2x3) in scaled variables."""
    psi, P, V = float(z[0]), float(z[1]) * PR, float(z[2])
    E, dE = landau(P, d)
    D, dD = P + EB * E, 1 + EB * dE
    Ds, Cs = silicon(psi, d)
    F = np.array([V - psi - D / d.Ci - d.t * E, (D - Ds) / PR])
    J = np.array([[-1.0, -(dD / d.Ci + d.t * dE) * PR, 1.0],
                  [-Cs / PR, dD, 0.0]])
    return F, J


def tangent(z, d):
    """Unit tangent, oriented towards increasing P."""
    (a1, a2, a3), (b1, b2, b3) = system(z, d)[1]
    c = -np.array([a2*b3 - a3*b2, a3*b1 - a1*b3, a1*b2 - a2*b1])
    return c / math.sqrt(c @ c)


def correct(guess, tau, base, s, d):
    """Bordered Newton: F = 0 and tau.(z - base) = s."""
    z = np.array(guess, float)
    A, rhs = np.empty((3, 3)), np.empty(3)
    for n in range(1, 13):
        try:
            F, J = system(z, d)
        except OverflowError:
            return None, n
        A[:2], A[2] = J, tau
        rhs[:2], rhs[2] = -F, s - tau @ (z - base)
        step = np.linalg.solve(A, rhs)
        z = z + step
        if math.sqrt(step @ step) < 1e-10:
            return z, n
    return None, 13


def trace_half(d, sign, ds_max):
    z = np.zeros(3)               # flat band is an exact solution
    tau = sign * tangent(z, d)
    ds, points, folds = ds_max / 4, [z], []
    while abs(z[1]) < P_END:
        assert ds > 1e-9 and len(points) < 20000
        new, its = correct(z + ds * tau, tau, z, ds, d)
        if new is None or its > 6:
            ds /= 2
            continue
        tau_new = sign * tangent(new, d)
        if tau @ tau_new < 0.98:
            ds /= 2
            continue
        if tau[2] * tau_new[2] < 0:
            def at(s):
                return correct(z + s * tau, tau, z, s, d)[0]
            s_f = brentq(lambda s: tangent(at(s), d)[2], 0, ds, xtol=1e-15)
            folds.append(at(s_f))
        z, tau = new, tau_new
        points.append(z)
        if its <= 4:
            ds = min(1.3 * ds, ds_max)
    return points, folds


def trace(d, ds_max=0.01):
    pm, fm = trace_half(d, -1, ds_max)
    pp, fp = trace_half(d, +1, ds_max)
    return np.array(pm[::-1] + pp[1:]), fm[::-1] + fp


def newton_fixed_V(z, V, d, nmax=50):
    """Undamped Newton in (psi, P) at fixed V: converged?, steps, state."""
    z = np.array([z[0], z[1], V], float)
    steps = []
    for _ in range(nmax):
        try:
            F, J = system(z, d)
            step = np.linalg.solve(J[:, :2], -F)
        except (OverflowError, ValueError, np.linalg.LinAlgError):
            return False, steps, z
        if not np.all(np.isfinite(step)):
            return False, steps, z
        z[:2] += step
        steps.append(float(np.linalg.norm(step)))
        if steps[-1] < 1e-10:
            return True, steps, z
    return False, steps, z


def V_of_p(p, d):
    """Explicit curve by scalar root finding; no continuation, no Jacobian."""
    P = p * PR
    E = landau(P, d)[0]
    D = P + EB * E
    psi = brentq(lambda x: silicon(x, d)[0] - D, -1.0, 2.0,
                 xtol=1e-15, rtol=1e-14)
    return psi + D / d.Ci + d.t * E


def psi_of_p(p, d):
    D = p * PR + EB * landau(p * PR, d)[0]
    return brentq(lambda x: silicon(x, d)[0] - D, -1.0, 2.0, xtol=1e-15)


dev = make_device()

# ---- test: Landau coefficients reproduce coercive field and remanence ----
low = minimize_scalar(lambda p: landau(p * PR, dev)[0], bounds=(0, 1),
                      method="bounded")
assert abs(-low.fun / EC - 1) < 1e-8 and abs(landau(PR, dev)[0]) < 1e-6 * EC


# ---- test: silicon charge against a finite-difference Poisson solution ----
def poisson_charge(psi, d, n=3000, L=250e-9):
    x = L * np.sinh(7 * np.linspace(0, 1, n + 1)) / np.sinh(7)
    h = np.diff(x)
    w = 0.5 * (h[1:] + h[:-1])
    c = q * NA / (ES * d.phit)
    u0 = psi / d.phit
    u = u0 * np.exp(-x / 20e-9)
    u[-1] = 0.0
    lo, hi = min(0, u0), max(0, u0)
    for _ in range(300):
        v = u[1:-1]
        f = c * (-np.expm1(-v) + d.r * np.expm1(v))
        df = c * (np.exp(-v) + d.r * np.exp(v))
        res = np.diff(np.diff(u) / h) - w * f
        ab = np.zeros((3, n - 1))
        ab[0, 1:] = 1 / h[1:-1]
        ab[1] = -1 / h[1:] - 1 / h[:-1] - w * df
        ab[2, :-1] = 1 / h[1:-1]
        new = np.clip(v + solve_banded((1, 1), ab, -res), lo, hi)
        change = np.max(np.abs(new - v))
        u[1:-1] = new
        if change < 1e-9:
            break
    assert change < 1e-9
    f0 = c * (-np.expm1(-u0) + d.r * np.expm1(u0))
    return -ES * d.phit * ((u[1] - u[0]) / h[0] - 0.5 * h[0] * f0)


poisson_error = 0.0
for psi in (-0.2, 0.4, 1.0):
    Ds, Cs = silicon(psi, dev)
    poisson_error = max(poisson_error, abs(poisson_charge(psi, dev) / Ds - 1))
    fd = (silicon(psi + 1e-5, dev)[0] - silicon(psi - 1e-5, dev)[0]) / 2e-5
    assert abs(fd / Cs - 1) < 1e-6
assert poisson_error < 1e-3       # second-order grid error

# ---- trace the curve and compare with the explicit curve ----
points, folds = trace(dev)
assert len(folds) == 4
curve_error = max(abs(V_of_p(z[1], dev) - z[2]) for z in points[::5])
assert curve_error < 1e-9
assert np.all(np.diff(points[:, 1]) > 0)

grid = P_END * np.sinh(4 * np.linspace(-1, 1, 1201)) / np.sinh(4)
Vgrid = np.array([V_of_p(p, dev) for p in grid])
turn = np.where(np.diff(np.sign(np.diff(Vgrid))) != 0)[0] + 1
assert len(turn) == 4
for i, (j, z) in enumerate(zip(turn, folds)):
    sg = -1 if i % 2 == 0 else 1  # folds 0, 2 are maxima of V; 1, 3 minima
    ref = minimize_scalar(lambda p: sg * V_of_p(p, dev), method="bounded",
                          bounds=(grid[j-1], grid[j+1]),
                          options={"xatol": 1e-10})
    assert abs(sg * ref.fun - z[2]) < 1e-8 and abs(ref.x - z[1]) < 1e-5
    Cs = silicon(psi_of_p(ref.x, dev), dev)[1]
    CM = 1 / (1 / dev.Ci + 1 / Cs)
    dE = landau(ref.x * PR, dev)[1]
    assert abs(dE * (EB + CM * dev.t) + 1) < 1e-3

# determinant of the fixed-V Jacobian equals -Cs dV/dP
for p in (-0.2, 0.03, 0.3, 0.6):
    slope = (V_of_p(p + 1e-5, dev) - V_of_p(p - 1e-5, dev)) / (2e-5 * PR)
    psi = psi_of_p(p, dev)
    J = system((psi, p, 0.0), dev)[1]
    target = -silicon(psi, dev)[1] * slope
    assert abs(np.linalg.det(J[:, :2]) - target) < 1e-4 * (1 + abs(target))

# ---- Newton at fixed V near, at and past the folds ----
crossing = []
for i, z in enumerate(folds):
    up = 1 if i % 2 == 0 else -1  # direction in V in which the branch ends
    guess = z - up * 0.03 * tangent(z, dev)
    ok, _, inside = newton_fixed_V(guess, z[2] - up * 1e-3, dev)
    assert ok and abs(inside[1] - z[1]) < 0.1
    before = np.sum(np.diff(np.sign(Vgrid - z[2] + up * 1e-3)) != 0)
    after = np.sum(np.diff(np.sign(Vgrid - z[2] - up * 1e-3)) != 0)
    assert before - after == 2
    ok, steps, out = newton_fixed_V(inside, z[2] + up * 1e-3, dev)
    assert not (ok and abs(out[1] - z[1]) < 0.1)
    crossing.append((ok, len(steps), out[1]))

zC = folds[2]
tauC = tangent(zC, dev)
dets = []
for delta in (1e-6, 1e-8):
    ok, _, s = newton_fixed_V(zC - 0.03 * tauC, zC[2] - delta, dev)
    assert ok
    dets.append(abs(np.linalg.det(system(s, dev)[1][:, :2])))
det_ratio = dets[0] / dets[1]
assert abs(det_ratio / 10 - 1) < 0.03         # square-root law

_, steps, _ = newton_fixed_V(zC - 0.005 * tauC, zC[2], dev)
steps = np.array(steps)
halving = steps[4:9] / steps[3:8]
assert np.all(np.abs(halving - 0.5) < 0.03)
assert np.any(steps < 1e-6)
n_fixed = int(np.argmax(steps < 1e-6)) + 1
z_b, n_bordered = correct(zC + 0.005, tauC, zC, 0.0, dev)
assert z_b is not None and n_bordered <= 6 and np.allclose(z_b, zC, atol=1e-9)
JC = system(zC, dev)[1]
cond_fixed = np.linalg.cond(JC[:, :2])
cond_bordered = np.linalg.cond(np.vstack([JC, tauC]))
assert cond_fixed > 1e6 * cond_bordered


# ---- thickness limits for the number of folds ----
def h_of_p(p):
    dE = landau(p * PR, dev)[1]
    Cs = silicon(psi_of_p(p, dev), dev)[1]
    return -(1 + EB * dE) * (1 / dev.Ci + 1 / Cs) / dE


opt = dict(method="bounded", options={"xatol": 1e-9})
t_acc = minimize_scalar(h_of_p, bounds=(-0.5, -0.01), **opt).fun
t_inv = minimize_scalar(h_of_p, bounds=(0.06, 0.5), **opt).fun
t_single = -minimize_scalar(lambda p: -h_of_p(p), bounds=(0.005, 0.05),
                            **opt).fun
t1, t2 = sorted((t_acc, t_inv))
cases = [(0.98 * t1, 0, 0.01), (0.5 * (t1 + t2), 2, 0.005),
         (1.02 * t2, 4, 0.01), (0.95 * t_single, 4, 0.02),
         (1.05 * t_single, 2, 0.02)]
for thick, expected, ds in cases:
    assert len(trace(make_device(t=thick), ds)[1]) == expected, thick


# ---- relaxation: rho dP/dt = E - E_Landau(P) at fixed V ----
def rate(p, V):
    P = p * PR
    psi = brentq(lambda x: V - x - silicon(x, dev)[0] / dev.Ci
                 - dev.t * (silicon(x, dev)[0] - P) / EB, -2, 3, xtol=1e-15)
    E = (V - psi - silicon(psi, dev)[0] / dev.Ci) / dev.t
    return (E - landau(P, dev)[0]) / (abs(dev.a) * PR)


def relax(p, V):
    sol = solve_ivp(lambda s, y: [rate(float(y[0]), V)], (0, 500), [p],
                    method="LSODA", rtol=1e-8, atol=1e-10)
    return sol.y[0, -1]


pA, pB, pC, pD = [z[1] for z in folds]
VA, VB, VC, VD = [z[2] for z in folds]
Vmid = 0.5 * (VC + VD)
root = lambda lo, hi, V: brentq(lambda p: V_of_p(p, dev) - V, lo, hi)
p_mid, p_low, p_high = root(pC, pD, Vmid), root(pB, pC, Vmid), root(pD, .9, Vmid)
assert abs(relax(p_mid + 1e-3, Vmid) - p_high) < 1e-4
assert abs(relax(p_mid - 1e-3, Vmid) - p_low) < 1e-4
for p, sgn in ((p_low, -1), (p_mid, 1), (p_high, -1)):
    fd = (rate(p + 1e-5, Vmid) - rate(p - 1e-5, Vmid)) / 2e-5
    CM = 1 / (1 / dev.Ci + 1 / silicon(psi_of_p(p, dev), dev)[1])
    formula = -(landau(p * PR, dev)[1] + 1 / (EB + CM * dev.t)) / abs(dev.a)
    assert abs(fd - formula) < 1e-3 * (1 + abs(fd)) and fd * sgn > 0
assert abs(relax(pC, VC + 0.01) - root(pD, 0.9, VC + 0.01)) < 1e-4


def landing(i):
    """First stable state met when the branch ends at fold i."""
    Vf, pf = folds[i][2], folds[i][1]
    up = 1 if i % 2 == 0 else -1
    order = range(len(grid)) if up == 1 else range(len(grid) - 1, -1, -1)
    idx = [j for j in order if up * (grid[j] - pf) > 0.02]
    for j, m in zip(idx[:-1], idx[1:]):
        if up * (Vgrid[j] - Vf) < 0 <= up * (Vgrid[m] - Vf):
            return root(min(grid[j], grid[m]), max(grid[j], grid[m]), Vf)
    raise AssertionError("no landing state in the scanned range")


land = [landing(i) for i in range(4)]
D_of_p = lambda p: p * PR + EB * landau(p * PR, dev)[0]
D_max = max(abs(D_of_p(p)) for p in land)

# ---- neglected: confinement and degeneracy of the inversion layer ----
ML, MT = 0.916, 0.19              # silicon masses in units of m_e
airy = -ai_zeros(10)[0]
kT = kB * 300.0
mz = np.repeat([ML, MT], 10) * m_e
dos = np.repeat([2 * MT, 4 * math.sqrt(ML * MT)], 10) * m_e / (math.pi*hbar**2)
zeros2 = np.tile(airy, 2)


def levels(F):
    return zeros2 * (hbar**2 / (2 * mz)) ** (1/3) * (q * F) ** (2/3)


x = np.linspace(0, 20e-9, 4001)[1:-1]
hx = x[1] - x[0]
kin = hbar**2 / (2 * ML * m_e * hx**2)
ground = eigh_tridiagonal((2 * kin + q * 1e8 * x) / q,
                          np.full(len(x) - 1, -kin / q), select="i",
                          select_range=(0, 0))[0][0]
assert abs(ground / (levels(1e8)[0] / q) - 1) < 1e-3

m_dos = (36 * ML * MT**2) ** (1/3) * m_e
Nc = 2 * (m_dos * kT / (2 * math.pi * hbar**2)) ** 1.5
offset = dev.phit * math.log(Nc * NA / NI300**2)


def D_quantum(psi):
    dep = math.sqrt(2 * ES * q * NA * (psi - dev.phit))
    mu = q * (psi - offset)

    def f(D):
        lev = levels((dep + 0.5 * (D - dep)) / ES)
        return D - dep - q * kT * np.sum(dos * np.log1p(np.exp((mu-lev)/kT)))
    return brentq(f, dep, dep + 0.5, xtol=1e-14)


Vq = []
for psi in np.linspace(0.7, 1.5, 800):
    D = D_quantum(psi)
    if D > 0.9 * PR:
        break
    P = brentq(lambda y: y + EB * landau(y, dev)[0] - D, -2 * PR, 2 * PR)
    Vq.append(psi + D / dev.Ci + dev.t * landau(P, dev)[0])
Vq = np.array(Vq)
quantum_folds = Vq[np.where(np.diff(np.sign(np.diff(Vq))) != 0)[0] + 1]


# ---- neglected: electron escape through the insulator (WKB estimate) ----
def escape_time(D):
    dep = math.sqrt(2 * ES * q * NA * 2 * dev.phit * math.log(NA / NI300))
    F = (D + dep) / (2 * ES)
    E0 = levels(F)[0] / q
    drop = D * T_OX / (K_OX * e0)
    s = (np.arange(4000) + 0.5) / 4000
    b1 = np.maximum(3.1 - E0 - drop * s, 0)
    b2 = np.maximum(1.5 - E0 - drop - D * T_HF / (K_HF * e0) * s, 0)
    S = 2 / hbar * (T_OX * np.mean(np.sqrt(2 * 0.4 * m_e * q * b1))
                    + T_HF * np.mean(np.sqrt(2 * 0.2 * m_e * q * b2)))
    attempt = q * F / (2 * math.sqrt(2 * ML * m_e * E0 * q))
    return math.exp(S) / attempt


# ---- neglected: stripe domains, trial P = cos(qz z) cos(k x) ----
qz = math.pi / (2 * T_FILM)
cost = lambda s: GRAD * s + qz**2 / (EB * s)     # s = k^2 + qz^2
best = minimize_scalar(lambda y: cost(math.exp(y)), method="bounded",
                       bounds=(math.log(qz**2), math.log(1e20)))
stripe_cost = 2 * qz * math.sqrt(GRAD / EB)
assert abs(best.fun / stripe_cost - 1) < 1e-6
k2 = math.exp(best.x) - qz**2
n = 4000                          # potential: zero at gate, D_z = 0 at bottom
hz = T_FILM / n
zz = hz * np.arange(1, n + 1)
ab = np.zeros((3, n))
ab[0, 1:], ab[2, :-1] = 1.0, 1.0
ab[1] = -2 - k2 * hz**2
ab[2, -2] = 2.0
phi = solve_banded((1, 1), ab, -hz**2 * qz * np.sin(qz * zz) / EB)
phi = np.concatenate([[0.0], phi])
zm = hz * (np.arange(n) + 0.5)
Pz = np.cos(qz * zm)
depol = np.sum(Pz * np.diff(phi) / hz) / np.sum(Pz**2)
assert abs(depol * EB * (k2 + qz**2) / qz**2 - 1) < 1e-2
t_stripe = math.pi * math.sqrt(GRAD / EB) / abs(dev.a)

hot_folds = trace(make_device(T=T_HOT), 0.005)[1]

# ---- output ----
uC = 100.0                        # C/m^2 to uC/cm^2
print("Stack SrBi2Ta2O9/HfO2/SiO2/p-Si, rough parameters, 300 K")
print(f"Film {T_FILM*1e9:.0f} nm, Pr {PR*uC:.1f} uC/cm2, Ec {EC/1e5:.0f} kV/cm")
print(f"HfO2 {T_HF*1e9:.0f} nm, SiO2 {T_OX*1e9:.0f} nm, NA {NA/1e6:.0e} cm^-3, "
      f"ni {NI300/1e6:.0e} cm^-3")
print(f"Relative permittivities: background {K_BACK:.0f}, HfO2 {K_HF:.0f}, "
      f"SiO2 {K_OX}, Si {K_SI}")
print(f"Landau a = {dev.a:.4e} m/F, b = {dev.b:.4e} m^5/(F C^2)")
print(f"a*t = {dev.a*dev.t:.2f} m2/F, 1/Ci = {1/dev.Ci:.2f} m2/F")
print(f"1/Cs at flat band = {1/silicon(0, dev)[1]:.1f} m2/F")
print(f"Poisson check, largest relative error = {poisson_error:.1e}")
print(f"Points on traced curve = {len(points)}, V error = {curve_error:.1e} V")
for name, z in zip("ABCD", folds):
    print(f"Fold {name}: V = {z[2]:.5f} V, P = {z[1]*PR*uC:.4f} uC/cm2, "
          f"psi = {z[0]:.4f} V")
print(f"Loop widths: VA-VB = {VA-VB:.4f} V, VC-VD = {VC-VD:.4f} V")
levelsV = sorted([VA, VB, VC, VD])
for lo, hi in zip(levelsV[:-1], levelsV[1:]):
    num = np.sum(np.diff(np.sign(Vgrid - 0.5 * (lo + hi))) != 0)
    print(f"Solutions at V = {0.5*(lo+hi):.4f} V: {num}")
for name, p in zip("ABCD", land):
    print(f"Jump from {name} lands at P = {p*PR*uC:.3f} uC/cm2")
for name, (ok, its, p) in zip("ABCD", crossing):
    text = f"P = {p*PR*uC:.3f} uC/cm2" if ok else "no solution found"
    print(f"Newton 1 mV past {name}: converged {ok}, {its} steps, {text}")
print(f"Determinant ratio for 100x distance in V at C = {det_ratio:.3f}")
print("Step ratios of fixed-V Newton at C:", np.round(halving, 4))
print(f"Steps at C: fixed V {n_fixed} (to 1e-6), bordered {n_bordered} "
      "(to 1e-10)")
print(f"Condition number at C: fixed V {cond_fixed:.1e}, "
      f"bordered {cond_bordered:.1f}")
print(f"Thickness limit, accumulation folds = {t_acc*1e9:.2f} nm")
print(f"Thickness limit, inversion folds = {t_inv*1e9:.2f} nm")
print(f"Thickness limit, single S = {t_single*1e9:.0f} nm")
print(f"Relaxation test at V = {Vmid:.4f} V: P = {p_low*PR*uC:.3f}, "
      f"{p_mid*PR*uC:.3f}, {p_high*PR*uC:.3f} uC/cm2")
print(f"Largest landing |D| = {D_max*uC:.3f} uC/cm2")
print(f"Field there: SiO2 {D_max/(K_OX*e0)/1e8:.2f} MV/cm, "
      f"HfO2 {D_max/(K_HF*e0)/1e8:.2f} MV/cm")
print("Inversion folds, rough triangular-well estimate:", np.round(quantum_folds, 3), "V")
print(f"Rough WKB escape time at fold D = {escape_time(D_of_p(pD)):.1e} s")
print(f"Rough WKB escape time after jump from C = "
      f"{escape_time(D_of_p(land[2])):.1e} s")
print(f"Folds without confinement at {T_HOT:.0f} K (Curie {T_CURIE:.0f} K):",
      np.round([z[2] for z in hot_folds], 3), "V")
print(f"Stripe cost / |a| = {stripe_cost/abs(dev.a):.3f} "
      f"(gradient coefficient {GRAD:.0e} m3/F)")
print(f"Stripe period = {2*math.pi/math.sqrt(k2)*1e9:.1f} nm, "
      f"threshold film = {t_stripe*1e9:.1f} nm")
print("all tests passed")
```

It prints:

```
Stack SrBi2Ta2O9/HfO2/SiO2/p-Si, rough parameters, 300 K
Film 400 nm, Pr 4.0 uC/cm2, Ec 40 kV/cm
HfO2 6 nm, SiO2 1 nm, NA 1e+17 cm^-3, ni 1e+10 cm^-3
Relative permittivities: background 10, HfO2 20, SiO2 3.9, Si 11.7
Landau a = -2.5981e+08 m/F, b = 1.6238e+11 m^5/(F C^2)
a*t = -103.92 m2/F, 1/Ci = 62.84 m2/F
1/Cs at flat band = 124.8 m2/F
Poisson check, largest relative error = 2.0e-06
Points on traced curve = 652, V error = 2.2e-15 V
Fold A: V = 0.21570 V, P = -1.4019 uC/cm2, psi = -0.1991 V
Fold B: V = -0.02724 V, P = -0.0977 uC/cm2, psi = -0.0687 V
Fold C: V = 0.81982 V, P = 0.2477 uC/cm2, psi = 0.9241 V
Fold D: V = 0.61711 V, P = 1.4005 uC/cm2, psi = 1.0318 V
Loop widths: VA-VB = 0.2429 V, VC-VD = 0.2027 V
Solutions at V = 0.0942 V: 3
Solutions at V = 0.4164 V: 1
Solutions at V = 0.7185 V: 3
Jump from A lands at P = 0.089 uC/cm2
Jump from B lands at P = -2.267 uC/cm2
Jump from C lands at P = 2.197 uC/cm2
Jump from D lands at P = 0.151 uC/cm2
Newton 1 mV past A: converged False, 50 steps, no solution found
Newton 1 mV past B: converged False, 50 steps, no solution found
Newton 1 mV past C: converged False, 50 steps, no solution found
Newton 1 mV past D: converged False, 50 steps, no solution found
Determinant ratio for 100x distance in V at C = 9.983
Step ratios of fixed-V Newton at C: [0.4985 0.4992 0.4996 0.4998 0.4999]
Steps at C: fixed V 13 (to 1e-6), bordered 4 (to 1e-10)
Condition number at C: fixed V 1.8e+15, bordered 5.1
Thickness limit, accumulation folds = 288.59 nm
Thickness limit, inversion folds = 292.92 nm
Thickness limit, single S = 3656 nm
Relaxation test at V = 0.7185 V: P = 0.163, 0.704, 1.978 uC/cm2
Largest landing |D| = 2.232 uC/cm2
Field there: SiO2 6.46 MV/cm, HfO2 1.26 MV/cm
Inversion folds, rough triangular-well estimate: [0.856 0.734] V
Rough WKB escape time at fold D = 2.1e+01 s
Rough WKB escape time after jump from C = 1.2e-03 s
Folds without confinement at 358 K (Curie 600 K): [-0.054 -0.074  0.825  0.814] V
Stripe cost / |a| = 0.032 (gradient coefficient 1e-10 m3/F)
Stripe period = 30.8 nm, threshold film = 12.9 nm
all tests passed
```
